# Cubic lattice derivatives from first-order orbitals in a polar insulator: test program

```python
# Result under test: the third derivative of a relaxed Kohn-Sham energy with
# respect to ion displacements follows from ground-state orbitals and their
# FIRST derivatives, plus explicit derivatives of the ionic potential, the
# ion-ion energy and the exchange energy. No second-order orbital is used.
# Model: alternating rigid cation/anion planes, two electrons per repeat,
# planar Coulomb interaction, local exchange, plane waves fixed in space.
# orb: occupied orbitals; x: first derivative in the empty space; n: electrons
# per length; n1: first derivative of n; h: self-consistent first derivative of
# the Hamiltonian; pattern: displacement of every plane per unit amplitude.
# Internal units are Hartree atomic units; printed units are on each line.
from itertools import permutations
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc

EV = sc.physical_constants['Hartree energy in eV'][0]
ANG = 1e-10 / sc.physical_constants['Bohr radius'][0]
AMU = sc.atomic_mass / sc.m_e
KT = sc.k * 400.0 / sc.e / EV

REPEAT = 2.4 * ANG                 # cation-to-cation plane distance
AREA = 7.7 * ANG**2                # area per ion in a plane
CORE = 0.3 * ANG                   # Gaussian width of each unit core charge
SOFT = 0.4 * ANG                   # width of short-range electron potential
STRENGTH = np.array([5.0, -14.0]) * ANG / EV      # cation, anion
REPULSION = 0.6 / EV               # pair repulsion at the ideal distance
DECAY = 0.3 * ANG
MASS = np.array([24.0, 16.0]) * AMU
MIX = 0.35


class Crystal:
    def __init__(self, cells, shift=0.0, start=None, exchange=1.0):
        self.length = cells * REPEAT
        self.nk, self.nocc, self.npts = 16 // cells, cells, 48 * cells
        self.dx = self.length / self.npts
        self.pos = np.arange(2 * cells) * REPEAT / 2 + shift
        self.g = 2 * np.pi * np.fft.fftfreq(self.npts, self.dx)
        self.coulomb = np.zeros(self.npts)
        self.coulomb[1:] = 4 * np.pi / (AREA * self.g[1:]**2)
        self.core = np.exp(-(self.g * CORE)**2 / 2)
        soft = np.exp(-(self.g * SOFT)**2 / 2)
        self.form = np.array([STRENGTH[i % 2] * soft - self.coulomb * self.core
                              for i in range(2 * cells)])
        self.phase = np.exp(-1j * np.outer(self.pos, self.g))
        self.cx = -0.75 * (3 / np.pi)**(1 / 3) * exchange
        m = np.arange(-6 * cells, 6 * cells + 1)
        self.index = (m[:, None] - m[None, :]) % self.npts
        grid = np.arange(self.npts) * self.dx
        self.free = 2 * np.pi * m / self.length
        self.wave = np.exp(1j * np.outer(grid, self.free)) / np.sqrt(self.length)
        k = (np.arange(self.nk) + 0.5) / self.nk * 2 * np.pi / self.length
        self.mom = k[:, None] + self.free
        self.vext = self.potential()
        self.green = None
        self.ground(start)

    def structure(self, form, *patterns):
        weight = np.ones(len(self.pos))
        for pattern in patterns:
            weight = weight * pattern
        total = (weight[:, None] * form * self.phase).sum(axis=0)
        return total * (-1j * self.g)**len(patterns)

    def potential(self, *patterns):
        total = self.structure(self.form, *patterns)
        return np.fft.ifft(total).real * self.npts / self.length

    def hartree(self, n):
        return np.fft.ifft(self.coulomb * np.fft.fft(n)).real

    def matrix(self, v):
        return (np.fft.fft(v) / self.npts)[self.index]

    def density(self, left, right):
        product = (self.wave @ left).conj() * (self.wave @ right)
        return 2 / self.nk * product.real.sum(axis=(0, 2))

    def ground(self, start):
        n = (np.full(self.npts, 2 * self.nocc / self.length)
             if start is None else start.copy())
        kinetic = np.array([np.diag(p**2 / 2) for p in self.mom])
        for _ in range(500):
            v = self.vext + self.hartree(n) + 4/3*self.cx*(n/AREA)**(1/3)
            self.vmat = self.matrix(v)
            self.ham = kinetic + self.vmat
            self.eig, vectors = np.linalg.eigh(self.ham)
            self.orb = vectors[:, :, :self.nocc]
            new = self.density(self.orb, self.orb)
            error = np.abs(new - n).max()
            if error < 1e-10:
                self.n = new
                return
            n = n + MIX * (new - n)
        raise RuntimeError('ground state did not converge')

    def gap(self):
        bands = np.linalg.eigvalsh(np.diag(self.free**2 / 2) + self.vmat)
        return bands[self.nocc] - bands[self.nocc - 1]

    def gaps_between_planes(self):
        distance = np.roll(self.pos, -1) - self.pos
        distance[-1] += self.length
        return distance

    def repulsion(self, *patterns):
        value = REPULSION * np.exp(
            -(self.gaps_between_planes() - REPEAT / 2) / DECAY)
        for p in patterns:
            value = -value / DECAY * (np.roll(p, -1) - p)
        return value.sum()

    def energy(self, orb):
        n = self.density(orb, orb)
        kinetic = (self.mom[:, :, None]**2 * np.abs(orb)**2).sum() / self.nk
        local = self.vext*n + self.hartree(n)*n/2 + AREA*self.cx*(n/AREA)**(4/3)
        rho = self.structure(self.core)
        ions = (self.coulomb * np.abs(rho)**2).sum() / (2 * self.length)
        return kinetic + local.sum() * self.dx + ions + self.repulsion()

    def solve(self, rhs):
        dagger = self.orb.conj().transpose(0, 2, 1)
        if self.green is None:
            # The shift on occupied states removes the singularity only.
            projector = self.orb @ dagger
            unit = np.eye(self.ham.shape[1])
            operator = (self.ham[:, None] + 2 * projector[:, None]
                        - self.eig[:, :self.nocc, None, None] * unit)
            self.green = np.linalg.inv(operator)
        rhs = rhs - self.orb @ (dagger @ rhs)
        column = rhs.transpose(0, 2, 1)[..., None]
        return -(self.green @ column)[..., 0].transpose(0, 2, 1)

    def respond(self, pattern, drive=0.0):
        bare = self.potential(pattern)
        kernel = 4/9 * self.cx * (self.n / AREA)**(-2/3) / AREA
        n1 = np.zeros(self.npts)
        for _ in range(500):
            h = self.matrix(bare + self.hartree(n1) + kernel * n1)
            x = self.solve(h @ self.orb + drive)
            new = 2 * self.density(self.orb, x)
            error = np.abs(new - n1).max()
            n1 = n1 + MIX * (new - n1)
            if error < 1e-11:
                return SimpleNamespace(pattern=pattern, x=x, n1=n1, h=h)
        raise RuntimeError('linear response did not converge')

    def hessian(self, a, b):
        p, q = a.pattern, b.pattern
        rho = lambda *w: self.structure(self.core, *w)
        pair = rho(p, q) * rho().conj() + rho(p) * rho(q).conj()
        ions = (self.coulomb * pair.real).sum() / self.length
        electrons = self.potential(p, q) * self.n + self.potential(p) * b.n1
        return ions + self.repulsion(p, q) + electrons.sum() * self.dx

    def cubic(self, a, b, c):
        p, q, r = a.pattern, b.pattern, c.pattern
        rho = lambda *w: self.structure(self.core, *w)
        triple = (rho(p, q, r) * rho().conj() + rho(p, q) * rho(r).conj()
                  + rho(p, r) * rho(q).conj() + rho(q, r) * rho(p).conj())
        ions = ((self.coulomb * triple.real).sum() / self.length
                + self.repulsion(p, q, r))
        explicit = self.dx * (self.potential(p, q, r) * self.n
                              + self.potential(p, q) * c.n1
                              + self.potential(p, r) * b.n1
                              + self.potential(q, r) * a.n1).sum()
        third = -8/27 * self.cx * (self.n / AREA)**(-5/3) / AREA**2
        exchange = self.dx * (third * a.n1 * b.n1 * c.n1).sum()
        matrix_term = overlap_term = 0.0
        bra = self.orb.conj().transpose(0, 2, 1)
        for left, middle, right in permutations((a, b, c)):
            matrix_term += 2 / self.nk * np.sum(
                left.x.conj() * (middle.h @ right.x)).real
            overlap = left.x.conj().transpose(0, 2, 1) @ right.x
            occupied = bra @ (middle.h @ self.orb)
            overlap_term -= 2 / self.nk * np.einsum(
                'kij,kji->', overlap, occupied).real
        return np.array([ions, explicit, matrix_term, overlap_term, exchange])

    def position_on_orbitals(self):
        return self.solve(1j * self.mom[:, :, None] * self.orb)

    def dipole(self, response):
        y = self.position_on_orbitals()
        return (response.pattern.sum()
                - 4 / self.nk * np.sum(y.conj() * response.x).real)

    def epsilon(self):
        y = self.position_on_orbitals()
        response = self.respond(np.zeros(len(self.pos)), y)
        alpha = -4 / self.nk * np.sum(y.conj() * response.x).real
        return 1 + 4 * np.pi * alpha / (AREA * self.length)


def orthonormal(c):
    overlap = c.conj().transpose(0, 2, 1) @ c
    lower = np.linalg.cholesky(overlap)
    return c @ np.linalg.inv(lower).conj().transpose(0, 2, 1)


crystal = Crystal(2)
energy0 = crystal.energy(crystal.orb)
reduced = MASS.prod() / MASS.sum()
optical = np.tile([reduced / MASS[0], -reduced / MASS[1]], 2)
cation = np.array([1.0, 0.0, -1.0, 0.0])
anion = np.array([0.0, 1.0, 0.0, -1.0])
o, c, a = [crystal.respond(p) for p in (optical, cation, anion)]
parts = crystal.cubic(o, c, a)
coupling = parts.sum()


def relaxed_energy(shift):
    moved = Crystal(2, shift, crystal.n)
    return moved.energy(moved.orb)


# Derivatives from relaxed total energies alone.
step = 0.02
generic = np.array([0.7, -0.4, 0.3, 0.9])
numeric_cubic = []
worst_second = worst_third = 0.0
for direction in (generic, optical + cation + anion, optical + cation - anion):
    plus = np.array([relaxed_energy(j * step * direction) for j in (1, 2, 3)])
    minus = np.array([relaxed_energy(-j * step * direction) for j in (1, 2, 3)])
    third = np.dot([-13, 8, -1], plus - minus) / (8 * step**3)
    second = (np.dot([270, -27, 2], plus + minus) - 490 * energy0) / (180*step**2)
    response = crystal.respond(direction)
    formula3 = crystal.cubic(response, response, response).sum()
    formula2 = crystal.hessian(response, response)
    worst_third = max(worst_third, abs(third - formula3))
    worst_second = max(worst_second, abs(second - formula2))
    numeric_cubic.append(third)
# Translation by one repeat reverses both zone-boundary waves, so this
# difference isolates the mixed derivative.
numeric_coupling = (numeric_cubic[1] - numeric_cubic[2]) / 12
assert worst_second < 2e-5
assert worst_third < 1e-4
assert abs(numeric_coupling - coupling) < 2e-5

# Orders of the energy errors made by frozen and first-order trial orbitals.
generic_response = crystal.respond(generic)
trial_errors = []
for size in (0.02, 0.01):
    moved = Crystal(2, size * generic, crystal.n)
    best = moved.energy(moved.orb)
    first = orthonormal(crystal.orb + size * generic_response.x)
    trial_errors.append([moved.energy(crystal.orb) - best,
                         moved.energy(first) - best])
trial_errors = np.array(trial_errors)
assert np.all(trial_errors > 0)
orders = np.log2(trial_errors[0] / trial_errors[1])
assert abs(orders[0] - 2) < 0.2
assert abs(orders[1] - 4) < 0.25

# A rigid translation changes neither the energy nor the dipole.
uniform = crystal.respond(np.ones(4))
single0 = crystal.respond(np.array([1.0, 0.0, 0.0, 0.0]))
single1 = crystal.respond(np.array([0.0, 1.0, 0.0, 0.0]))
translation_cubic = crystal.cubic(single0, single1, uniform).sum()
translation_dipole = crystal.dipole(uniform)
assert abs(translation_cubic) < 1e-5
assert abs(translation_dipole) < 1e-4

# Macroscopic-field corrections, from dipoles and electronic permittivity.
stiff = np.array([crystal.hessian(r, r) for r in (o, c, a)])
assert np.all(stiff > 0)
assert abs(crystal.hessian(c, a)) < 1e-6
epsilon = crystal.epsilon()
dipole_o = crystal.dipole(o)
dipole_c = []
for sign in (1, -1):
    moved = Crystal(2, sign * step * anion, crystal.n)
    dipole_c.append(moved.dipole(moved.respond(cation)))
dipole_ca = (dipole_c[0] - dipole_c[1]) / (2 * step)
factor = 4 * np.pi / (AREA * crystal.length * epsilon)
shift2 = factor * dipole_o**2
shift3 = factor * dipole_o * dipole_ca

# Explicit long waves contain the macroscopic field without those formulas.
long_second, long_third = [], []
for cells in (4, 8, 16):
    big = Crystal(cells, start=np.tile(crystal.n[:48], cells))
    envelope = np.cos(2 * np.pi * big.pos / big.length)
    wave_o = np.tile(optical[:2], cells) * envelope
    wave_c = np.tile(cation, cells // 2)
    wave_a = np.tile(anion, cells // 2) * envelope
    ro, rc, ra = [big.respond(p) for p in (wave_o, wave_c, wave_a)]
    long_second.append(4 / cells * big.hessian(ro, ro))
    long_third.append(4 / cells * big.cubic(ro, rc, ra).sum())
extrapolate = np.array([1, -20, 64]) / 45
limit2 = extrapolate @ long_second
limit3 = extrapolate @ long_third
# Five percent of each field shift allows for the finite wavelengths.
assert abs(limit2 - stiff[0] - shift2) < 0.05 * abs(shift2)
assert abs(limit3 - coupling - shift3) < 0.05 * abs(shift3)

# Phonons and the sizes of omitted effects.
mode_mass = np.array([2 * reduced, 2 * MASS[0], 2 * MASS[1]])
omega = np.sqrt(stiff / mode_mass)
omega_lo = np.sqrt((stiff[0] + shift2) / mode_mass[0])
zero_point = 1 / np.sqrt(2 * mode_mass * omega)
vertex = coupling * zero_point.prod()
h4 = 0.05
e4 = [relaxed_energy(j * h4 * optical) for j in (-2, -1, 1, 2)]
quartic = (np.dot([1, -4, -4, 1], e4) + 6 * energy0) / h4**4
spread2 = 1 / (2 * reduced * omega[0] * np.tanh(omega[0] / (2 * KT)))
quartic_ratio = quartic * spread2 / (4 * stiff[0])
gap = crystal.gap()
changed = Crystal(2, start=crystal.n, exchange=1.1)
changed_coupling = changed.cubic(
    *[changed.respond(p) for p in (optical, cation, anion)]).sum()

U2, U3 = EV * ANG**2, EV * ANG**3
print(f'repeat distance: {REPEAT/ANG:.2f} angstrom')
print(f'area per ion: {AREA/ANG**2:.2f} angstrom^2')
print(f'core width, soft-potential width: {CORE/ANG:.2f}, {SOFT/ANG:.2f} angstrom')
print('cation, anion potential strength:', np.round(STRENGTH*EV/ANG, 2),
      'eV angstrom')
print(f'pair repulsion at ideal distance: {REPULSION*EV:.2f} eV')
print(f'repulsion decay length: {DECAY/ANG:.2f} angstrom')
print('cation, anion mass:', np.round(MASS/AMU, 1), 'u')
print(f'Kohn-Sham gap at zone boundary: {gap*EV:.3f} eV')
print(f'lowest / mean electron density: {crystal.n.min()/crystal.n.mean():.3f}')
print('optical pattern, cation and anion:', np.round(optical[:2], 3))
print('TO, boundary cation, boundary anion stiffness (two repeats):',
      np.round(stiff*U2, 3), 'eV/angstrom^2')
print('TO, boundary cation, boundary anion phonon:',
      np.round(omega*EV*1000, 2), 'meV')
names = ('ion-ion and repulsion', 'explicit electron-ion derivatives',
         'first-order orbital matrix elements', 'orbital overlap correction',
         'third exchange derivative')
for name, value in zip(names, parts):
    print(f'cubic part, {name}: {value*U3:.4f} eV/angstrom^3')
print(f'total cubic derivative, formula: {coupling*U3:.5f} eV/angstrom^3')
print(f'total cubic derivative, energies: {numeric_coupling*U3:.5f} eV/angstrom^3')
print(f'largest third-derivative mismatch: {worst_third*U3:.2e} eV/angstrom^3')
print(f'largest second-derivative mismatch: {worst_second*U2:.2e} eV/angstrom^2')
print(f'energy error order, frozen orbitals: {orders[0]:.3f}')
print(f'energy error order, first-order orbitals: {orders[1]:.3f}')
print(f'translation residue, cubic: {translation_cubic*U3:.2e} eV/angstrom^3')
print(f'translation residue, dipole charge: {translation_dipole:.2e} e')
print('zero-point amplitudes, TO, cation, anion:',
      np.round(zero_point/ANG, 4), 'angstrom')
print(f'three-phonon energy factor (two repeats): {vertex*EV*1000:.4f} meV')
print(f'electronic permittivity: {epsilon:.4f}')
print(f'optical dipole charge per repeat: {dipole_o/2:.4f} e')
print(f'second dipole derivative (two repeats): {dipole_ca*ANG:.4f} e/angstrom')
print(f'LO phonon energy: {omega_lo*EV*1000:.2f} meV')
print(f'field shift of stiffness, formula: {shift2*U2:.4f} eV/angstrom^2')
print(f'field shift of stiffness, long waves: {(limit2-stiff[0])*U2:.4f} eV/angstrom^2')
print(f'field shift of cubic derivative, formula: {shift3*U3:.4f} eV/angstrom^3')
print(f'field shift of cubic derivative, long waves: {(limit3-coupling)*U3:.4f} eV/angstrom^3')
print(f'LO cubic derivative: {(coupling+shift3)*U3:.4f} eV/angstrom^3')
print(f'rms local TO displacement at 400 K: {np.sqrt(spread2)/ANG:.4f} angstrom')
print(f'quartic / harmonic mean energy at 400 K: {quartic_ratio:.4f}')
print(f'non-adiabatic scale (LO energy/gap)^2: {(omega_lo/gap)**2:.2e}')
print(f'thermal excitation factor exp(-gap/2kT), 400 K: {np.exp(-gap/(2*KT)):.2e}')
print(f'cubic change for 10 percent more exchange: {100*(changed_coupling/coupling-1):.2f} percent')
print('no test failed')
```

It prints:

```
repeat distance: 2.40 angstrom
area per ion: 7.70 angstrom^2
core width, soft-potential width: 0.30, 0.40 angstrom
cation, anion potential strength: [  5. -14.] eV angstrom
pair repulsion at ideal distance: 0.60 eV
repulsion decay length: 0.30 angstrom
cation, anion mass: [24. 16.] u
Kohn-Sham gap at zone boundary: 8.907 eV
lowest / mean electron density: 0.288
optical pattern, cation and anion: [ 0.4 -0.6]
TO, boundary cation, boundary anion stiffness (two repeats): [46.215 61.707 54.177] eV/angstrom^2
TO, boundary cation, boundary anion phonon: [100.31  73.31  84.13] meV
cubic part, ion-ion and repulsion: -78.0961 eV/angstrom^3
cubic part, explicit electron-ion derivatives: -46.0194 eV/angstrom^3
cubic part, first-order orbital matrix elements: 11.3774 eV/angstrom^3
cubic part, orbital overlap correction: -20.0046 eV/angstrom^3
cubic part, third exchange derivative: -0.0390 eV/angstrom^3
total cubic derivative, formula: -132.78166 eV/angstrom^3
total cubic derivative, energies: -132.78077 eV/angstrom^3
largest third-derivative mismatch: 5.36e-03 eV/angstrom^3
largest second-derivative mismatch: 3.59e-07 eV/angstrom^2
energy error order, frozen orbitals: 1.999
energy error order, first-order orbitals: 4.000
translation residue, cubic: -8.21e-10 eV/angstrom^3
translation residue, dipole charge: 1.93e-06 e
zero-point amplitudes, TO, cation, anion: [0.0329 0.0244 0.0279] angstrom
three-phonon energy factor (two repeats): -2.9705 meV
electronic permittivity: 2.2435
optical dipole charge per repeat: 0.9535 e
second dipole derivative (two repeats): 1.6622 e/angstrom
LO phonon energy: 108.58 meV
field shift of stiffness, formula: 7.9359 eV/angstrom^2
field shift of stiffness, long waves: 7.9359 eV/angstrom^2
field shift of cubic derivative, formula: 6.9171 eV/angstrom^3
field shift of cubic derivative, long waves: 6.9166 eV/angstrom^3
LO cubic derivative: -125.8646 eV/angstrom^3
rms local TO displacement at 400 K: 0.0492 angstrom
quartic / harmonic mean energy at 400 K: 0.0034
non-adiabatic scale (LO energy/gap)^2: 1.49e-04
thermal excitation factor exp(-gap/2kT), 400 K: 7.77e-57
cubic change for 10 percent more exchange: 0.53 percent
no test failed
```
